## Does hydrostatic pressure stop Kirkendall pores by lowering the vacancy supersaturation?

*I am modelling a Ni-base couple: Ni with a mole fraction 0.2 of a fast solute A on the left, Ni (component B) on the right, annealed at 1400 K for 36000 s. Vacancies pile up on the left. If I anneal under pressure instead of at $P=0$, does the supersaturation fall, and how much pressure do I need? Would a longer anneal or more vacancy sinks do the same job?*

---

**Short answer.** Pressure slightly raises the supersaturation $S$, but it raises the cost of opening a pore faster. Longer time and denser sinks lower $S$ itself.

### The result to use

Let $c_v$ be the vacancy site fraction, $c_{eq}$ its value in equilibrium with the sinks at the applied pressure, and $S=c_v/c_{eq}$. Take equal atomic volumes $\Omega$, and constant intrinsic diffusivities $D_A>D_B$ evaluated at the mean composition. Zero net atomic flux in the laboratory frame gives the lattice velocity and the interdiffusion coefficient

$$v=(D_A-D_B)\frac{\partial N_A}{\partial x},\qquad D=N_BD_A+N_AD_B .$$

Sinks with relaxation time $\tau$ remove the arriving vacancies. In quasi-steady state, with the flux due to the vacancy gradient dropped,

$$c_v-c_{eq}=-\tau\,\frac{\partial v}{\partial x}.$$

For $N_A=\bar N_A-\tfrac12\Delta N\,\mathrm{erf}\big(x/2\sqrt{Dt}\big)$ this becomes

$$c_v-c_{eq}=-\frac{\tau(D_A-D_B)\Delta N\,x}{4\sqrt\pi\,(Dt)^{3/2}}\,e^{-x^2/4Dt}.$$

It is positive for $x<0$, the A-rich side, and peaks at $x=-\sqrt{2Dt}$, where

$$S-1=\frac{1}{2\sqrt{2\pi e}}\,\frac{\tau(D_A-D_B)\Delta N}{c_{eq}Dt}.$$

The prefactor is 0.121.

Enlarging an empty pore of radius $r$ by $\Omega$ costs surface energy $2\gamma\Omega/r$ and work $P\Omega$; the absorbed vacancy supplies $k_BT\ln S$. The pore therefore grows only if

$$k_BT\ln S>\Omega\left(\frac{2\gamma}{r}+P\right).$$

### Predictions by reasoning

**Apply pressure.** Assume a vacancy formation volume $\Omega$, diffusivities proportional to $c_{eq}$, and $\tau$ and $\gamma$ independent of pressure. Then $c_{eq}$ falls by the factor $e^{-p}$, with $p=P\Omega/k_BT$. The ratio $(D_A-D_B)/D$ is unchanged, so the peak excess $c_v-c_{eq}$ is unchanged too. Writing $s_0$ for $S-1$ at $P=0$,

$$S=1+s_0e^{p},\qquad \ln S-p=\ln\left(e^{-p}+s_0\right).$$

The right-hand side decreases with $p$, so the smallest pore that can grow gets larger. For $s_0<1$, growth stops at every radius once $P$ reaches

$$P^*=-\frac{k_BT}{\Omega}\ln(1-s_0).$$

**Double the time.** $S-1$ halves, and the peak moves outward by $\sqrt2$. For $s_0\ll1$ the critical radius doubles and $P^*$ halves.

**Quadruple the sink density.** With $\tau$ inversely proportional to sink density, $S-1$ drops to a quarter. The peak stays where it is. For $s_0\ll1$ the critical radius quadruples.

### Calculation

Assumed model parameters:

- $D_A=$ 5 × 10⁻¹⁵ m²/s and $D_B=$ 10⁻¹⁵ m²/s
- $c_{eq}=$ 10⁻⁵ at $P=0$, and $\tau=$ 0.05 s
- $\Omega=$ 0.011 nm³ and $\gamma=$ 2 J/m²

With $\bar N_A=$ 0.1, $D$ is 4.60 × 10⁻¹⁵ m²/s. The critical radius follows from the growth condition:

$$r_c=\frac{2\gamma\Omega}{k_BT\ln(e^{-p}+s_0)}.$$

In the last two rows, $s_0$ is recomputed for the new time or sink density.

| Condition | $S-1$ at peak | Peak distance (µm) | $r_c$ (µm) | $P^*$ (MPa) |
|---|---|---|---|---|
| Baseline, $P=0$ | 0.002922 | 18.2 | 0.780 | 5.14 |
| $P=$ 3 MPa | 0.002927 | 18.2 | 1.87 | 5.14 |
| $P=$ 10 MPa | 0.002939 | 18.1 | none | 5.14 |
| Time doubled, $P=0$ | 0.001461 | 25.7 | 1.56 | 2.57 |
| Sinks quadrupled, $P=0$ | 7.306 × 10⁻⁴ | 18.2 | 3.12 | 1.28 |

At 3 MPa a pore must be larger to grow, although $S$ has risen. At 10 MPa the applied pressure exceeds $P^*$, so even a very large empty pore shrinks.

**Consistency check.** At the peak, the dropped time derivative and vacancy-gradient term amount to fractions $\tau/t$ and $D_v\tau/(Dt)$ of the retained excess. For an ideal solution with uncorrelated jumps, the vacancy diffusivity is $D_v=(N_AD_A+N_BD_B)/c_{eq}$. The baseline fractions are 1.39 × 10⁻⁶ and 0.0423.

So, in this model, use pressure to make pore growth unfavourable, and time or sinks to reduce the supersaturation that drives it.